**Eyre's convex-splitting step: energy decay at any step size**

The program solves $(u^+-u)/\Delta t=M\nabla^2[b(u^+)^3-\kappa\nabla^2u^+-au]$ on a periodic grid, where $u$ is the composition minus one half, $M$ the mobility, $a$ and $b$ the local free-energy coefficients and $\kappa$ the gradient coefficient. It asserts that the energy drop on rough random fields equals a sum of non-negative terms, for time steps from 0.01 s to $10^5$ s, and that two different Newton starts give the same solution. It also asserts the explicit Euler limit, the growth factor of each tested mode, and an error ratio near 2 on halving the step, measured against an independent stiff integrator. In the main runs, at 2, 40, 400 and 40000 times the explicit limit of 1.14 s for the uniform state, explicit Euler diverges within eight steps, while the energy of Eyre's scheme falls at every step. The output also shows the cost: at 400 times the limit, the growth rate at a wavelength of 2.67 nm is only 0.31 of the true one. The alloy parameters are rough model values, and thermal noise is not included.

## Verification by program

```python
"""Eyre's convex-splitting step for the Cahn-Hilliard equation.

Result under test: for every time step dt > 0 the step
    (new - old)/dt = M Lap mu,   mu = b new^3 - kappa Lap new - a old
has one solution, and the discrete free energy
    E(u) = h^dim * sum over cells of [-a u^2/2 + b u^4/4 + kappa |grad u|^2/2]
never increases, also where explicit Euler diverges.
Symbols: u = composition minus 1/2; a, b in eV/nm^3; kappa in eV/nm;
M = mobility in nm^5/(eV s); h = grid spacing in nm; times in s.
In two dimensions E is an energy per length, eV/nm.
"""
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

# Rough, round model parameters
kB = k_joule / charge                 # eV/K
T, Tc = 800.0, 900.0                  # K
volume = 0.012                        # nm^3 per atom
D = 0.01                              # nm^2/s
h = 0.25                              # nm
n2 = 32                               # cells per side in two dimensions
cube_edge = (2 * volume) ** (1 / 3)   # bcc cell holds two atoms
r_nn = np.sqrt(3) / 2 * cube_edge
omega = 2 * kB * Tc
a = 4 * kB * (Tc - T) / volume
b = 16 * kB * T / (3 * volume)
kappa = omega * r_nn**2 / (3 * volume)
M = D * 0.25 * volume / (kB * T)


def laplacian(n, dim):
    one = sp.lil_matrix((n, n))
    for i in range(n):
        one[i, i] = -2
        one[i, (i + 1) % n] = 1
        one[i, (i - 1) % n] = 1
    one = sp.csc_matrix(one) / h**2
    if dim == 1:
        return one.tocsc()
    eye = sp.identity(n, format="csc")
    return (sp.kron(one, eye) + sp.kron(eye, one)).tocsc()


def energy(u, n, dim):
    """Free energy from its definition, with forward differences."""
    field = u.reshape((n,) * dim)
    density = -a * field**2 / 2 + b * field**4 / 4
    for axis in range(dim):
        slope = (np.roll(field, -1, axis) - field) / h
        density = density + kappa * slope**2 / 2
    return density.sum() * h**dim


def eyre_step(old, dt, lap, guess=None):
    """Damped Newton solution; returns new field and iteration count."""
    x = old.copy() if guess is None else guess.copy()
    lam_max = -2 * lap[0, 0]
    eye = sp.identity(old.size, format="csc")
    bilap = lap @ lap

    def residual(v):
        mu = b * v**3 - kappa * (lap @ v) - a * old
        return v - old - dt * M * (lap @ mu)

    res = residual(x)
    for iteration in range(100):
        top = np.max(np.abs(x))
        stiffness = M * lam_max * (kappa * lam_max + b * top**2)
        norm = np.sqrt(np.mean(res**2))
        if norm <= 1e-14 * (1 + dt * stiffness) * top:
            return x, iteration
        jac = eye - dt * M * (lap @ sp.diags(3 * b * x**2) - kappa * bilap)
        move = spsolve(jac.tocsc(), -res)
        # The equations themselves conserve the mean; only roundoff is removed
        assert abs(move.mean()) < 1e-8 * max(top, np.max(np.abs(move)))
        move -= move.mean()
        s = 1.0
        while True:
            trial = residual(x + s * move)
            if np.sqrt(np.mean(trial**2)) <= (1 - 1e-4 * s) * norm:
                break
            s /= 2
            assert s > 1e-10, "line search failed"
        x, res = x + s * move, trial
    raise AssertionError("Newton iteration did not converge")


def euler_step(u, dt, lap):
    return u + dt * M * (lap @ (-a * u + b * u**3 - kappa * (lap @ u)))


rng = np.random.default_rng(7)

# Coefficients: series of the regular solution, and a bcc lattice sum
z = sy.symbols("z")
ent = (sy.Rational(1, 2) + z) * sy.log(sy.Rational(1, 2) + z) \
    + (sy.Rational(1, 2) - z) * sy.log(sy.Rational(1, 2) - z)
second = float(sy.diff(ent, z, 2).subs(z, 0))
fourth = float(sy.diff(ent, z, 4).subs(z, 0))
assert np.isclose((kB * T * second - 2 * omega) / volume, -a, rtol=1e-10)
assert np.isclose(kB * T * fourth / 6 / volume, b, rtol=1e-10)
neighbours = np.array([[i, j, l] for i in (-1, 1) for j in (-1, 1)
                       for l in (-1, 1)]) * cube_edge / 2
wave = np.array([0.03, 0.05, -0.02])
lattice_cost = omega * (1 - np.mean(np.cos(neighbours @ wave)))
assert np.isclose(lattice_cost, kappa * volume / 2 * (wave @ wave), rtol=1e-3)

# Variational derivative against finite differences of the energy
n_small = 12
lap_small = laplacian(n_small, 2)
u = rng.normal(0.1, 0.3, n_small**2)
grad = h**2 * (-a * u + b * u**3 - kappa * (lap_small @ u))
for cell in (0, 17, 100):
    bump = np.zeros(u.size)
    bump[cell] = 1e-5
    slope = (energy(u + bump, n_small, 2) - energy(u - bump, n_small, 2)) / 2e-5
    assert abs(slope - grad[cell]) < 1e-6 * np.max(np.abs(grad))

# Exact energy balance and agreement of two Newton starts, five step sizes
balance_error = 0.0
for dt in (1e-2, 1.0, 1e2, 1e4, 1e5):
    old = rng.normal(0.2, 1.0, n_small**2)
    new, _ = eyre_step(old, dt, lap_small)
    start = rng.normal(0.0, 1.0, old.size)
    start += old.mean() - start.mean()
    other, _ = eyre_step(old, dt, lap_small, start)
    assert np.max(np.abs(new - other)) < 1e-6
    mu = b * new**3 - kappa * (lap_small @ new) - a * old
    d = new - old
    parts = [-M * dt * (mu @ (lap_small @ mu)), -kappa / 2 * (d @ (lap_small @ d)),
             a / 2 * (d @ d), b / 4 * np.sum(d**2 * ((new + old)**2 + 2 * new**2))]
    drop = energy(old, n_small, 2) - energy(new, n_small, 2)
    error = abs(drop - h**2 * sum(parts)) / drop
    balance_error = max(balance_error, error)
    assert drop > 0 and min(parts) >= 0 and error < 1e-7

# Newton matrix of Eyre's step, and loss of convexity in backward Euler
n1 = 64
lap1 = laplacian(n1, 1)
dense = lap1.toarray()
u = rng.normal(0, 0.3, n1)
jac = np.eye(n1) - 1e3 * M * dense @ (np.diag(3 * b * u**2) - kappa * dense)
eig = np.linalg.eigvals(jac)
assert eig.real.min() > 1 - 1e-7 and np.max(np.abs(eig.imag)) < 1e-6
dt_implicit = 4 * kappa / (M * a**2)
lowest = [np.linalg.eigvalsh(np.eye(n1) - f * dt_implicit * M * dense
                            @ (-a * np.eye(n1) - kappa * dense)).min()
          for f in (0.9, 1.1)]
assert lowest[0] > 0 > lowest[1]

# Explicit Euler limit, tested on the checkerboard mode
lap2 = laplacian(n2, 2)
lam_top = 8 / h**2
dt_lim = 2 / (M * lam_top * (kappa * lam_top - a))
dt_well = 2 / (M * lam_top * (kappa * lam_top + 2 * a))
checker = 1e-6 * (-1.0) ** np.add.outer(np.arange(n2), np.arange(n2)).ravel()
gain = []
for factor in (0.98, 1.02):
    u = checker.copy()
    for _ in range(50):
        u = euler_step(u, factor * dt_lim, lap2)
    gain.append(np.max(np.abs(u)) / 1e-6)
assert gain[0] < 1 < gain[1]

# First-order accuracy against an independent stiff integrator
n_ref, t_ref = 32, 300.0
lap_ref = laplacian(n_ref, 1)
x = 2 * np.pi * np.arange(n_ref) / n_ref
u0 = 0.1 * np.cos(3 * x) + 0.05 * np.sin(2 * x)
ref = solve_ivp(lambda t, v: M * (lap_ref @ (-a * v + b * v**3
                - kappa * (lap_ref @ v))), (0, t_ref), u0,
                method="Radau", rtol=1e-9, atol=1e-11)
assert ref.success
errors = []
for steps in (100, 200):
    u = u0.copy()
    for _ in range(steps):
        u, _ = eyre_step(u, t_ref / steps, lap_ref)
    errors.append(np.max(np.abs(u - ref.y[:, -1])))
order_ratio = errors[0] / errors[1]
assert 1.8 < order_ratio < 2.2

# One-step growth of modes 1 to 31, and the wavelength that grows fastest
multiples = (2, 40, 400, 40000)
modes = np.arange(1, n1 // 2)
lam = (2 / h * np.sin(np.pi * modes / n1)) ** 2
true_rate = M * lam * (a - kappa * lam)
growth_rows = []
for mult in multiples:
    dt = mult * dt_lim
    measured = []
    for m in modes:
        shape = np.cos(2 * np.pi * m * np.arange(n1) / n1)
        new, _ = eyre_step(1e-6 * shape, dt, lap1)
        measured.append((new @ shape) / (1e-6 * (shape @ shape)))
    measured = np.array(measured)
    formula = (1 + dt * M * a * lam) / (1 + dt * M * kappa * lam**2)
    assert np.allclose(measured, formula, rtol=1e-6, atol=1e-7)
    lam_best = (np.sqrt(1 + dt * M * a**2 / kappa) - 1) / (dt * M * a)
    k_best = 2 / h * np.arcsin(h * np.sqrt(lam_best) / 2)
    mode_best = k_best * n1 * h / (2 * np.pi)
    assert abs(modes[np.argmax(measured)] - mode_best) < 0.7
    ratio = np.log(measured[5]) / dt / true_rate[5]
    assert 0 < ratio < 1
    growth_rows.append((mult, ratio, 2 * np.pi / k_best))

# Main runs from one and the same noise
noise = rng.uniform(-0.01, 0.01, n2**2)
noise -= noise.mean()
e_start = energy(noise, n2, 2)
t_common = 2000 * dt_lim
u, e_old = noise.copy(), e_start
for _ in range(4000):
    u = euler_step(u, 0.5 * dt_lim, lap2)
    e_new = energy(u, n2, 2)
    assert e_new <= e_old + 1e-12
    e_old = e_new
e_explicit = e_old

run_rows, e_common = [], {}
for mult, steps in zip(multiples, (20, 50, 20, 20)):
    dt = mult * dt_lim
    u = noise.copy()
    blow = 0
    while np.max(np.abs(u)) < 1e3:
        u = euler_step(u, dt, lap2)
        blow += 1
        assert blow < 2000, "explicit Euler did not diverge"
    u, e_old, worst, most = noise.copy(), e_start, -np.inf, 0
    for step in range(1, steps + 1):
        u, its = eyre_step(u, dt, lap2)
        e_new = energy(u, n2, 2)
        worst, most = max(worst, e_new - e_old), max(most, its)
        assert e_new <= e_old + 1e-12      # allowance for roundoff only
        e_old = e_new
        if step * mult == 2000:
            e_common[mult] = e_new
    assert e_old < e_start
    run_rows.append((mult, dt, steps, blow, worst, e_old, np.max(np.abs(u)), most))
assert abs(e_common[40] - e_explicit) < abs(e_common[400] - e_explicit)

# Sizes of neglected effects (rough elastic and activation data)
u_well = np.sqrt(a / b)
u_regular = brentq(lambda v: kB * T * np.log((0.5 + v) / (0.5 - v))
                   - 2 * omega * v, 0.05, 0.499)
length = np.sqrt(kappa / a)
lambda_fast = 2 * np.pi * np.sqrt(2) * length
misfit, young, poisson, barrier = 0.006, 200.0, 0.3, 2.5
gpa = 1e9 * 1e-27 / charge            # eV/nm^3 per GPa
strain = 2 * misfit**2 * young * gpa / (1 - poisson) / a
k_fast = 2 * np.pi / lambda_fast
exact_cost = 1 - np.cos(k_fast * cube_edge / 2)
lattice_error = (k_fast * r_nn) ** 2 / 6 / exact_cost - 1
thermal = np.sqrt(kB * T / (2 * a * (lambda_fast / 2) ** 3))
speedup = np.exp(barrier / kB * (1 / T - 1 / (T + 10)))

print(f"T = {T:.0f} K, Tc = {Tc:.0f} K, atomic volume = {volume} nm^3")
print(f"D = {D} nm^2/s, bcc neighbour distance = {r_nn:.4f} nm")
print(f"a = {a:.4f} eV/nm^3, b = {b:.3f} eV/nm^3")
print(f"kappa = {kappa:.4f} eV/nm, M = {M:.4e} nm^5/(eV s)")
print(f"grid {n2} x {n2}, h = {h} nm, side = {n2 * h:.1f} nm")
print(f"well position |u| = {u_well:.4f}")
print(f"length sqrt(kappa/a) = {length:.4f} nm")
print(f"fastest true wavelength = {lambda_fast:.3f} nm")
print(f"fastest true growth time = {dt_implicit:.1f} s")
print(f"explicit limit, uniform state = {dt_lim:.4f} s")
print(f"explicit limit, inside phases = {dt_well:.4f} s")
print(f"checkerboard gain, 50 steps at 0.98 limit = {gain[0]:.3f}")
print(f"checkerboard gain, 50 steps at 1.02 limit = {gain[1]:.3f}")
print(f"largest relative error of energy balance = {balance_error:.1e}")
print(f"smallest Eyre Newton eigenvalue = {eig.real.min():.6f}")
print(f"backward Euler eigenvalue at 0.9, 1.1 of {dt_implicit:.1f} s = "
      f"{lowest[0]:.3f}, {lowest[1]:.3f}")
print(f"error in u at {t_ref:.0f} s, 100 steps = {errors[0]:.3e}")
print(f"error in u at {t_ref:.0f} s, 200 steps = {errors[1]:.3e}")
print(f"error ratio on halving the step = {order_ratio:.3f}")
print(f"starting energy = {e_start:.6f} eV/nm")
for mult, dt, steps, blow, worst, e_end, peak, most in run_rows:
    print(f"step = {mult} limits = {dt:.4g} s: explicit |u|>1000 after {blow} steps")
    print(f"  Eyre {steps} steps: largest energy change = {worst:.2e} eV/nm")
    print(f"  final energy = {e_end:.5f} eV/nm, max|u| = {peak:.4f}, Newton <= {most}")
print(f"common time = {t_common:.1f} s; energies there in eV/nm:")
print(f"  explicit at half limit, 4000 steps: {e_explicit:.5f}")
print(f"  Eyre at 40 limits, 50 steps: {e_common[40]:.5f}")
print(f"  Eyre at 400 limits, 5 steps: {e_common[400]:.5f}")
print(f"growth-rate ratio Eyre/true at wavelength {n1 * h / 6:.3f} nm,")
print("and wavelength that Eyre's step amplifies most:")
for mult, ratio, wavelength in growth_rows:
    print(f"  {mult} limits: ratio = {ratio:.4f}, wavelength = {wavelength:.3f} nm")
print(f"rough inputs: misfit {misfit}, E {young:.0f} GPa, nu {poisson}, Q {barrier} eV")
print(f"coherency strain / chemical curvature a = {strain:.4f}")
print(f"well |u| of full regular solution = {u_regular:.4f}")
print(f"gradient term error from lattice = {100 * lattice_error:.2f} %")
print(f"mobility in wells / at c=1/2 = {1 - 4 * u_well**2:.3f}")
print(f"thermal rms of u in half-wave cube, without gradient energy = {thermal:.4f}")
print(f"diffusion speed-up for +10 K = {speedup:.3f}")
print("every check passed")
```

Output:

```
T = 800 K, Tc = 900 K, atomic volume = 0.012 nm^3
D = 0.01 nm^2/s, bcc neighbour distance = 0.2498 nm
a = 2.8724 eV/nm^3, b = 30.639 eV/nm^3
kappa = 0.2689 eV/nm, M = 4.3517e-04 nm^5/(eV s)
grid 32 x 32, h = 0.25 nm, side = 8.0 nm
well position |u| = 0.3062
length sqrt(kappa/a) = 0.3059 nm
fastest true wavelength = 2.719 nm
fastest true growth time = 299.5 s
explicit limit, uniform state = 1.1383 s
explicit limit, inside phases = 0.8941 s
checkerboard gain, 50 steps at 0.98 limit = 0.130
checkerboard gain, 50 steps at 1.02 limit = 7.107
largest relative error of energy balance = 1.4e-14
smallest Eyre Newton eigenvalue = 1.000000
backward Euler eigenvalue at 0.9, 1.1 of 299.5 s = 0.100, -0.100
error in u at 300 s, 100 steps = 1.999e-03
error in u at 300 s, 200 steps = 1.010e-03
error ratio on halving the step = 1.980
starting energy = 0.015232 eV/nm
step = 2 limits = 2.277 s: explicit |u|>1000 after 8 steps
  Eyre 20 steps: largest energy change = -4.42e-06 eV/nm
  final energy = -0.00011 eV/nm, max|u| = 0.0055, Newton <= 3
step = 40 limits = 45.53 s: explicit |u|>1000 after 3 steps
  Eyre 50 steps: largest energy change = -5.95e-05 eV/nm
  final energy = -0.68682 eV/nm, max|u| = 0.2808, Newton <= 3
step = 400 limits = 455.3 s: explicit |u|>1000 after 2 steps
  Eyre 20 steps: largest energy change = -9.18e-04 eV/nm
  final energy = -1.64769 eV/nm, max|u| = 0.3069, Newton <= 4
step = 40000 limits = 4.553e+04 s: explicit |u|>1000 after 2 steps
  Eyre 20 steps: largest energy change = -2.63e-03 eV/nm
  final energy = -3.05711 eV/nm, max|u| = 0.3061, Newton <= 6
common time = 2276.6 s; energies there in eV/nm:
  explicit at half limit, 4000 steps: -0.71945
  Eyre at 40 limits, 50 steps: -0.68682
  Eyre at 400 limits, 5 steps: -0.02140
growth-rate ratio Eyre/true at wavelength 2.667 nm,
and wavelength that Eyre's step amplifies most:
  2 limits: ratio = 0.9886, wavelength = 2.690 nm
  40 limits: ratio = 0.8134, wavelength = 2.859 nm
  400 limits: ratio = 0.3077, wavelength = 3.650 nm
  40000 limits: ratio = 0.0045, wavelength = 9.731 nm
rough inputs: misfit 0.006, E 200 GPa, nu 0.3, Q 2.5 eV
coherency strain / chemical curvature a = 0.0447
well |u| of full regular solution = 0.2756
gradient term error from lattice = 0.93 %
mobility in wells / at c=1/2 = 0.625
thermal rms of u in half-wave cube, without gradient energy = 0.0691
diffusion speed-up for +10 K = 1.565
every check passed
```
